# Exact exchange in PAW: pair densities, compensation charges and one-centre terms: verification in Python

```python
# Result under test: the PAW valence exchange energy of a closed-shell system,
#   E_x = -sum_nm (S_nm|S_nm) - sum_a sum_nm [(rho^a|rho^a) - (S^a|S^a)],
# where (f|g) is the Coulomb integral of conj(f) and g, S = smooth pair density
# plus compensation charges, rho^a = one-centre all-electron pair density and
# S^a = one-centre smooth pair density plus the compensation charge of atom a.
# Reference: analytic Gaussian integrals of the full all-electron orbitals.
# Model: two atoms on the z axis; smooth waves are broad s and p Gaussians,
# all-electron waves add narrow Gaussians. Hartree atomic units throughout.
from functools import lru_cache
import numpy as np
from scipy import fft
from scipy.constants import physical_constants
from scipy.special import gamma as gamma_function
from pyscf import gto

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BROAD = 0.8                       # exponent of the smooth waves
NARROW = (16.0, 12.0)             # exponents of the narrow s and p parts
MIX = (0.35, 0.30)                # weights of the normalized narrow parts
SPHERE = 1.7                      # augmentation radius
SPACING, SHAPE = 0.25, (64, 64, 84)
COULOMB_RADIUS = 10.0             # range of the truncated Coulomb kernel
L_OF_WAVE = (0, 1, 1, 1)
L_OF_MOMENT = (0, 1, 1, 1, 2, 2, 2, 2, 2)
L_ARRAY = np.array(L_OF_MOMENT)
# columns: orbitals; rows: s, px, py, pz on atom 1, then on atom 2
RAW = np.array([[1, 1, 0], [0, 0, 1], [0, 0, 1j], [0.3, -0.2 + 0.3j, 0],
                [1, -0.8, 0], [0, 0, 0.7], [0, 0, 0.7j], [-0.3, 0.1, 0.2]],
               dtype=complex)
PAIRS = [(n, m, 1 if n == m else 2) for n in range(3) for m in range(n, 3)]


def solid_harmonics(x, y, z):
    """Real r^l Y_L for l = 0, 1, 2."""
    c1, c2 = np.sqrt(3 / (4 * np.pi)), np.sqrt(15 / (4 * np.pi))
    return [np.sqrt(1 / (4 * np.pi)) + 0 * x, c1 * x, c1 * y, c1 * z,
            c2 * x * y, c2 * y * z, c2 * z * x,
            np.sqrt(5 / (16 * np.pi)) * (2 * z**2 - x**2 - y**2),
            c2 / 2 * (x**2 - y**2)]


def amplitude(l, a):
    """Factor normalizing r^l Y_L exp(-a r^2) for l = 0 or 1."""
    base = (2 * a / np.pi) ** 0.75
    if l == 0:
        return np.sqrt(4 * np.pi) * base
    return np.sqrt(4 * np.pi / 3) * base * 2 * np.sqrt(a)


# angular quadrature and the coupling coefficients of three real harmonics
cos_t, w_t = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(48) / 48
sin_t = np.sqrt(1 - cos_t**2)
directions = np.array([np.outer(sin_t, np.cos(phi)).ravel(),
                       np.outer(sin_t, np.sin(phi)).ravel(),
                       np.outer(cos_t, np.ones(48)).ravel()])
w_angle = np.outer(w_t, np.full(48, 2 * np.pi / 48)).ravel()
Y = np.array(solid_harmonics(*directions))
GAUNT = np.einsum("k,Lk,ik,jk->Lij", w_angle, Y, Y[:4], Y[:4])
nodes, w_nodes = np.polynomial.legendre.leggauss(40)
nodes, w_nodes = (nodes + 1) / 2, w_nodes / 2


def radial_waves(r, all_electron):
    out = []
    for l in L_OF_WAVE:
        f = amplitude(l, BROAD) * r**l * np.exp(-BROAD * r**2)
        if all_electron:
            b = NARROW[l]
            f = f + MIX[l] * amplitude(l, b) * r**l * np.exp(-b * r**2)
        out.append(f)
    return np.array(out)


def pair_components(p_n, p_m, r, all_electron):
    """Radial parts of the one-centre pair density for each harmonic."""
    waves = radial_waves(r, all_electron)
    weights = GAUNT * np.outer(p_n.conj(), p_m)
    products = waves[:, None] * waves[None, :]
    return np.tensordot(weights, products, axes=([1, 2], [0, 1]))


def shape_norm(l, width):
    """Gives r^l Y_L exp(-width r^2) a unit moment of its own order."""
    return 2 * width ** (l + 1.5) / gamma_function(l + 1.5)


def moments(p_n, p_m):
    r = SPHERE * nodes
    diff = (pair_components(p_n, p_m, r, True)
            - pair_components(p_n, p_m, r, False))
    powers = r[None, :] ** (L_ARRAY[:, None] + 2)
    return SPHERE * (diff * powers) @ w_nodes


def compensation(q, r, width):
    gaussian = np.exp(-width * r**2)
    return np.array([q[k] * shape_norm(l, width) * r**l * gaussian
                     for k, l in enumerate(L_OF_MOMENT)])


def coulomb_self(density, radius):
    """(f|f) for a density given by its radial components inside radius."""
    r = radius * nodes
    inner_r = r[:, None] * nodes[None, :]
    powers = [inner_r**2, inner_r**3, inner_r**4]
    outer, inner = density(r), density(inner_r)
    total = 0.0
    for k, l in enumerate(L_OF_MOMENT):
        enclosed = r * ((inner[k] * powers[l]) @ w_nodes)
        integrand = outer[k].conj() * r ** (1.0 - l) * enclosed
        total += (4 * np.pi / (2 * l + 1) * 2 * radius
                  * np.real(integrand @ w_nodes))
    return total


def one_centre(coef, width, l_cut, radius):
    """Exchange from rho^a and from S^a, for each of the two atoms."""
    full, smooth = np.zeros(2), np.zeros(2)
    for atom in range(2):
        for n, m, weight in PAIRS:
            p_n = coef[4 * atom:4 * atom + 4, n]
            p_m = coef[4 * atom:4 * atom + 4, m]
            q = moments(p_n, p_m) * (L_ARRAY <= l_cut)
            full[atom] -= weight * coulomb_self(
                lambda r: pair_components(p_n, p_m, r, True), radius)
            smooth[atom] -= weight * coulomb_self(
                lambda r: pair_components(p_n, p_m, r, False)
                + compensation(q, r, width), radius)
    return full, smooth


@lru_cache(maxsize=None)
def orbitals_and_reference(distance):
    """Orthonormal orbital coefficients and the analytic exchange energy."""
    basis = [[0, [BROAD, 1.0]], [0, [NARROW[0], 1.0]],
             [1, [BROAD, 1.0]], [1, [NARROW[1], 1.0]]]
    mol = gto.M(atom=[["H", (0, 0, -distance / 2)], ["H", (0, 0, distance / 2)]],
                unit="Bohr", basis={"H": basis}, verbose=0)
    to_primitives = np.zeros((mol.nao_nr(), 8))
    offsets = mol.ao_loc_nr()
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        is_broad = abs(mol.bas_exp(shell)[0] - BROAD) < 1e-9
        for k in range(2 * l + 1):
            column = 4 * mol.bas_atom(shell) + l + k
            to_primitives[offsets[shell] + k, column] = 1 if is_broad else MIX[l]
    raw = to_primitives @ RAW
    values, vectors = np.linalg.eigh(raw.conj().T @ mol.intor("int1e_ovlp") @ raw)
    coef = RAW @ (vectors / np.sqrt(values)) @ vectors.conj().T
    orbitals = to_primitives @ coef
    nao = mol.nao_nr()
    eri = mol.intor("int2e", aosym="s1").reshape(nao**2, nao**2)
    energy = 0.0
    for n, m, weight in PAIRS:
        pair = np.outer(orbitals[:, n].conj(), orbitals[:, m]).ravel()
        energy -= weight * np.real(pair.conj() @ (eri @ pair))
    return coef, energy


axes = [(np.arange(n) - n // 2) * SPACING for n in SHAPE]
gx, gy, gz = np.meshgrid(*axes, indexing="ij", sparse=True)
freq = [2 * np.pi * fft.fftfreq(n, SPACING) for n in SHAPE]
fx, fy, fz = np.meshgrid(*freq, indexing="ij", sparse=True)
G = np.sqrt(fx**2 + fy**2 + fz**2)
G_safe = np.where(G > 0, G, 1.0)
KERNEL = np.where(G > 0, 4 * np.pi * (1 - np.cos(G * COULOMB_RADIUS)) / G_safe**2,
                  2 * np.pi * COULOMB_RADIUS**2)
VOLUME = np.prod(SHAPE) * SPACING**3


@lru_cache(maxsize=1)
def smooth_orbitals(distance):
    coef, _ = orbitals_and_reference(distance)
    psi = np.zeros((3,) + SHAPE, dtype=complex)
    for atom, centre in enumerate((-distance / 2, distance / 2)):
        z = gz - centre
        gaussian = (np.exp(-BROAD * gx**2) * np.exp(-BROAD * gy**2)
                    * np.exp(-BROAD * z**2))
        angular = solid_harmonics(gx, gy, z)
        for i, l in enumerate(L_OF_WAVE):
            wave = amplitude(l, BROAD) * angular[i] * gaussian
            for n in range(3):
                if coef[4 * atom + i, n] != 0:
                    psi[n] += coef[4 * atom + i, n] * wave
    return psi


def near(axis, centre):
    index = np.flatnonzero(abs(axis - centre) < 2.6)
    return slice(index[0], index[-1] + 1)


def plane_wave_term(distance, width, l_cut):
    """Exchange of S on the grid, its spectrum, and the integrals of S_nm."""
    coef, _ = orbitals_and_reference(distance)
    psi = smooth_orbitals(distance)
    boxes, shapes = [], []
    for centre in (-distance / 2, distance / 2):
        box = (near(axes[0], 0), near(axes[1], 0), near(axes[2], centre))
        x, y, z = np.meshgrid(*[axes[k][box[k]] for k in range(3)], indexing="ij")
        z = z - centre
        gaussian = np.exp(-width * (x**2 + y**2 + z**2))
        angular = solid_harmonics(x, y, z)
        boxes.append(box)
        shapes.append([shape_norm(l, width) * angular[k] * gaussian
                       for k, l in enumerate(L_OF_MOMENT)])
    spectrum = np.zeros(SHAPE)
    charges = np.zeros((3, 3), dtype=complex)
    for n, m, weight in PAIRS:
        density = psi[n].conj() * psi[m]
        for atom in range(2):
            rows = slice(4 * atom, 4 * atom + 4)
            q = moments(coef[rows, n], coef[rows, m]) * (L_ARRAY <= l_cut)
            density[boxes[atom]] += sum(q[k] * shapes[atom][k] for k in range(9))
        charges[n, m] = density.sum() * SPACING**3
        charges[m, n] = charges[n, m].conj()
        transform = fft.fftn(density, overwrite_x=True)
        spectrum += weight * (transform.real**2 + transform.imag**2)
    spectrum *= -KERNEL * SPACING**6 / VOLUME
    return spectrum.sum(), spectrum, charges


def paw_exchange(distance, width, l_cut):
    coef, reference = orbitals_and_reference(distance)
    smooth, spectrum, charges = plane_wave_term(distance, width, l_cut)
    full_a, smooth_a = one_centre(coef, width, l_cut, SPHERE)
    total = smooth + np.sum(full_a - smooth_a)
    return dict(total=total, error=total - reference, plane=smooth,
                full=full_a, smooth=smooth_a, spectrum=spectrum, charges=charges)


D, WIDTH, OTHER_WIDTH = 5.0, 6.0, 5.5
coef, reference = orbitals_and_reference(D)
main = paw_exchange(D, WIDTH, 2)
print(f"distance {D} bohr, sphere radius {SPHERE} bohr")
print(f"broad exponent {BROAD}, narrow s, p {NARROW} bohr^-2")
print(f"weights of narrow s, p parts {MIX}")
print(f"compensation exponent {WIDTH} bohr^-2")
print(f"grid {SHAPE}, spacing {SPACING} bohr")
print(f"Coulomb truncation radius {COULOMB_RADIUS} bohr")
print("raw coefficients (s,px,py,pz atom 1; same atom 2):")
for n in range(3):
    print(f" orbital {n + 1}:", " ".join(f"{c:.1f}" for c in RAW[:, n]))
print(f"plane-wave term              {main['plane']:.7f} hartree")
for a in range(2):
    print(f"atom {a + 1} all-electron one-centre {main['full'][a]:.7f} hartree")
    print(f"atom {a + 1} smooth one-centre       {main['smooth'][a]:.7f} hartree")
    print(f"atom {a + 1} difference              "
          f"{main['full'][a] - main['smooth'][a]:.7f} hartree")
print(f"PAW exchange energy          {main['total']:.7f} hartree")
print(f"analytic exchange energy     {reference:.7f} hartree")
print(f"PAW exchange energy          {main['total'] * HARTREE_EV:.4f} eV")
print(f"PAW minus analytic           {main['error']:.1e} hartree")
assert abs(main["error"]) < 5e-6

charge_error = np.max(abs(main["charges"] - np.eye(3)))
print(f"largest |integral S_nm - delta_nm|  {charge_error:.1e}")
assert charge_error < 5e-6

# potential outside the sphere by direct three-dimensional quadrature
q11 = moments(coef[:4, 0], coef[:4, 0])
r = SPHERE * nodes
bare = (pair_components(coef[:4, 0], coef[:4, 0], r, True)
        - pair_components(coef[:4, 0], coef[:4, 0], r, False))
remainder = bare - compensation(q11, r, WIDTH)
point = 2.0 * np.array([0.6, 0.0, 0.8])
separation = np.sqrt(sum((point[k] - r[:, None] * directions[k][None, :])**2
                         for k in range(3)))
measure = SPHERE * (w_nodes * r**2)[:, None] * w_angle[None, :] / separation
v_bare = np.sum(measure * (bare.T @ Y)).real
v_remainder = np.sum(measure * (remainder.T @ Y)).real
print(f"pair 11, atom 1: compensation charge {np.sqrt(4*np.pi)*q11[0].real:.5f} e")
print(f"potential 2 bohr from atom 1, uncompensated {v_bare:.6f} hartree/e")
print(f"potential 2 bohr from atom 1, remainder {v_remainder:.1e} hartree/e")
assert abs(v_remainder) < 1e-6 and abs(v_bare) > 1e-3

for l_cut, label in ((1, "l=0,1"), (0, "l=0"), (-1, "none")):
    case = paw_exchange(D, WIDTH, l_cut)
    print(f"error, compensated moments {label}: {case['error']:.3e} hartree")
    assert abs(case["error"]) > 10 * abs(main["error"])

other = paw_exchange(D, OTHER_WIDTH, 2)
print(f"compensation exponent {OTHER_WIDTH}: plane-wave term "
      f"{other['plane']:.7f} hartree")
print(f"compensation exponent {OTHER_WIDTH}: total {other['total']:.7f} hartree")
assert abs(other["total"] - main["total"]) < 5e-6
assert abs(other["plane"] - main["plane"]) > 1e-4

wide_full, wide_smooth = one_centre(coef, WIDTH, 2, 3.0)
near_sum = np.sum(main["full"] - main["smooth"])
wide_sum = np.sum(wide_full - wide_smooth)
print(f"one-centre sum, radius {SPHERE} bohr: {near_sum:.7f} hartree")
print(f"one-centre sum, radius 3.0 bohr: {wide_sum:.7f} hartree")
print(f"all-electron part alone, {SPHERE} bohr: {main['full'].sum():.6f} hartree")
print(f"all-electron part alone, 3.0 bohr: {wide_full.sum():.6f} hartree")
assert abs(near_sum - wide_sum) < 5e-6
assert abs(wide_full.sum() - main["full"].sum()) > 1e-3

for cutoff in (4.0, 8.0, 12.0):
    missing = main["spectrum"][G > cutoff].sum()
    print(f"plane-wave term beyond G = {cutoff:.0f} bohr^-1: {missing:.2e} hartree")
assert abs(missing) < 1e-4

errors = [abs(main["error"])]
for distance in (4.0, 3.5):
    case = paw_exchange(distance, WIDTH, 2)
    errors.append(abs(case["error"]))
    print(f"distance {distance} bohr: PAW minus analytic {case['error']:.2e} hartree")
assert errors[2] > errors[1] and errors[2] > 10 * errors[0]

print("all assertions hold")
```

Running it gives:

```
distance 5.0 bohr, sphere radius 1.7 bohr
broad exponent 0.8, narrow s, p (16.0, 12.0) bohr^-2
weights of narrow s, p parts (0.35, 0.3)
compensation exponent 6.0 bohr^-2
grid (64, 64, 84), spacing 0.25 bohr
Coulomb truncation radius 10.0 bohr
raw coefficients (s,px,py,pz atom 1; same atom 2):
 orbital 1: 1.0+0.0j 0.0+0.0j 0.0+0.0j 0.3+0.0j 1.0+0.0j 0.0+0.0j 0.0+0.0j -0.3+0.0j
 orbital 2: 1.0+0.0j 0.0+0.0j 0.0+0.0j -0.2+0.3j -0.8+0.0j 0.0+0.0j 0.0+0.0j 0.1+0.0j
 orbital 3: 0.0+0.0j 1.0+0.0j 0.0+1.0j 0.0+0.0j 0.0+0.0j 0.7+0.0j 0.0+0.7j 0.2+0.0j
plane-wave term              -3.0262992 hartree
atom 1 all-electron one-centre -1.8450921 hartree
atom 1 smooth one-centre       -1.6645431 hartree
atom 1 difference              -0.1805490 hartree
atom 2 all-electron one-centre -1.2678555 hartree
atom 2 smooth one-centre       -1.1353067 hartree
atom 2 difference              -0.1325487 hartree
PAW exchange energy          -3.3393969 hartree
analytic exchange energy     -3.3393969 hartree
PAW exchange energy          -90.8696 eV
PAW minus analytic           -9.1e-08 hartree
largest |integral S_nm - delta_nm|  4.9e-09
pair 11, atom 1: compensation charge 0.11079 e
potential 2 bohr from atom 1, uncompensated 0.057319 hartree/e
potential 2 bohr from atom 1, remainder 1.1e-08 hartree/e
error, compensated moments l=0,1: 1.733e-05 hartree
error, compensated moments l=0: 1.207e-03 hartree
error, compensated moments none: 5.677e-02 hartree
compensation exponent 5.5: plane-wave term -3.0047776 hartree
compensation exponent 5.5: total -3.3393973 hartree
one-centre sum, radius 1.7 bohr: -0.3130978 hartree
one-centre sum, radius 3.0 bohr: -0.3130977 hartree
all-electron part alone, 1.7 bohr: -3.112948 hartree
all-electron part alone, 3.0 bohr: -3.217538 hartree
plane-wave term beyond G = 4 bohr^-1: -5.49e-02 hartree
plane-wave term beyond G = 8 bohr^-1: -3.56e-04 hartree
plane-wave term beyond G = 12 bohr^-1: -5.68e-07 hartree
distance 4.0 bohr: PAW minus analytic 1.14e-05 hartree
distance 3.5 bohr: PAW minus analytic 1.66e-04 hartree
all assertions hold
```
